# Why hydrofluoric acid leaves lanthanum oxide behind as fluoride: a program that tests the result

```python
"""
Result under test: HF converts a lanthanum oxide film to sparingly soluble
LaF3, while HCl dissolves it. Short solubility formulas are compared with a
solution of the mass and charge balances for the species included here.

Symbols (concentrations relative to 1 mol/L):
  ks_f, ks_oh : solubility products of LaF3 and La(OH)3
  ka, kw      : acid constant of HF and ion product of water
  k2          : constant of HF + F- -> HF2-
  b1, b2, b4  : cumulative constants of LaF(2+), LaF2(+), LaF4(-)
The wet oxide is represented by La(OH)3. All chemical constants are rough.
The dissolved species LaF3(aq) and LaOH(2+) are left out. With a cumulative
constant of 1e10, LaF3(aq) would raise the dissolved La in the HF bath about
50-fold and cut the volume and time for LaF3 removal by the same factor.
LaOH(2+) matters mainly near pH 8-9, where it would raise the largest total
La in the HF scan somewhat.
"""
import numpy as np
from math import exp, log, log10, pi, sqrt, inf
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar

BASE = dict(ks_f=1e-18, ks_oh=1e-21, ka=7e-4, kw=1e-14,
            k2=4.0, b1=3e3, b2=1e6, b4=0.0)


def equilibrium(la, hf, acid, k=BASE):
    """Totals of La, HF and strong acid -> equilibrium composition."""
    def speciate(h_ion, f_ion):
        oh = k["kw"] / h_ion
        hf_free = h_ion * f_ion / k["ka"]
        hf2 = k["k2"] * hf_free * f_ion
        x1, x2, x4 = k["b1"]*f_ion, k["b2"]*f_ion**2, k["b4"]*f_ion**4
        alpha = 1 + x1 + x2 + x4
        limit_oh = k["ks_oh"] / oh**3
        limit_f = k["ks_f"] / f_ion**3 if f_ion > 0 else inf
        free = min(la / alpha, limit_oh, limit_f)
        solid = max(0.0, la - free * alpha)
        solid_f = solid if limit_f <= limit_oh else 0.0
        f_total = (f_ion + hf_free + 2*hf2
                   + free*(x1 + 2*x2 + 4*x4) + 3*solid_f)
        charge = (free*(3 + 2*x1 + x2 - x4) + h_ion
                  - f_ion - hf2 - oh - acid)
        return f_total, charge, free, free*alpha, solid, hf_free

    def find_fluoride(h_ion):
        if hf == 0:
            return 0.0
        low, high = -60.0, log(hf)
        for _ in range(56):
            mid = 0.5 * (low + high)
            if speciate(h_ion, exp(mid))[0] < hf:
                low = mid
            else:
                high = mid
        return exp(0.5 * (low + high))

    low, high = log(1e-15), log(30.0)
    for _ in range(56):
        mid = 0.5 * (low + high)
        h_ion = exp(mid)
        if speciate(h_ion, find_fluoride(h_ion))[1] < 0:
            low = mid
        else:
            high = mid
    h_ion = exp(0.5 * (low + high))
    f_ion = find_fluoride(h_ion)
    _, _, free, dissolved, solid, hf_free = speciate(h_ion, f_ion)
    return dict(H=h_ion, F=f_ion, free=free, dissolved=dissolved,
                solid=solid, HF=hf_free)


def has_solid(state, la):
    return state["solid"] > 1e-9 * la


def onset(make_state, la, low, high):
    """Locate the boundary between a clear and a precipitating bath."""
    low_solid = has_solid(make_state(low), la)
    assert low_solid != has_solid(make_state(high), la)
    for _ in range(38):
        mid = sqrt(low * high)
        if has_solid(make_state(mid), la) == low_solid:
            low = mid
        else:
            high = mid
    return sqrt(low * high)


# Example inputs: rough film volumes and chosen bath parameters.
temperature = 298.15
film_nm, liquid_mm = 5.0, 1.0
volume_oxide, volume_fluoride = 41.0, 55.0       # cubic angstrom per La
hf_bath, hcl_bath = 0.1, 0.1                     # mol/L
la_area = film_nm*1e-7 / (volume_oxide*1e-24) / const.N_A  # mol/cm2
la_load = la_area / (liquid_mm*0.1*1e-3)         # mol/L
kt_ev = const.k * temperature / const.e

# Solubility of a 1:3 salt from direct minimization of its free energy.
def salt_solubility(product):
    def free_energy(y):
        s = exp(y)
        return s*(log(s)-1) + 3*s*(log(3*s)-1) - s*log(product)
    fit = minimize_scalar(free_energy, bounds=(-20, 5), method="bounded",
                          options=dict(xatol=1e-10))
    return exp(fit.x)

water_solubility = (BASE["ks_f"] / 27)**0.25
assert abs(salt_solubility(BASE["ks_f"])/water_solubility - 1) < 1e-4
chloride_solubility = 3.0                        # rough, mol/L
chloride_product = 27 * chloride_solubility**4
assert abs(salt_solubility(chloride_product)/chloride_solubility-1) < 1e-4

# HF bath: short fluoride balance against the full set of model balances.
hf_state = equilibrium(la_load, hf_bath, 0.0)
def fluoride_from_hf(h):
    return sqrt(BASE["ka"]*h / (1 + BASE["k2"]*h))
available_hf = hf_bath - 3*la_load
hf_short = brentq(lambda h: h + fluoride_from_hf(h)
                  * (1 + 2*BASE["k2"]*h) - available_hf, 1e-8, hf_bath)
f_short = fluoride_from_hf(hf_short)
free_short = BASE["ks_f"] / f_short**3
dissolved_short = free_short*(1+BASE["b1"]*f_short+BASE["b2"]*f_short**2)
assert abs(f_short/hf_state["F"] - 1) < 1e-3
assert abs(dissolved_short/hf_state["dissolved"] - 1) < 1e-3
assert hf_state["dissolved"] < 1e-3 * la_load

# Supersaturation if all lanthanum were held in the HF solution.
no_solid = dict(BASE, ks_f=1e30)
forced = equilibrium(la_load, hf_bath, 0.0, no_solid)
assert not has_solid(forced, la_load)
supersaturation = forced["free"]*forced["F"]**3 / BASE["ks_f"]
assert abs(supersaturation*hf_state["dissolved"]/la_load - 1) < 0.08

# HCl bath, equal-pH control, and the acid-supply limit.
hcl_state = equilibrium(la_load, 0.0, hcl_bath)
same_ph = equilibrium(la_load, 0.0, hf_state["H"])
assert not has_solid(hcl_state, la_load)
assert not has_solid(same_ph, la_load)
assert abs(hcl_state["H"]/(hcl_bath-3*la_load) - 1) < 1e-6
short_acid = 1.5 * la_load
starved = equilibrium(la_load, 0.0, short_acid)
assert has_solid(starved, la_load)
assert abs(starved["dissolved"]/(short_acid/3) - 1) < 0.02
chloride_ion_product = hcl_state["free"] * hcl_bath**3
assert chloride_ion_product < 1e-6 * chloride_product

# Conversion constant against a bath in which both solids coexist.
k_acid = BASE["ks_oh"] / BASE["kw"]**3
k_conv = k_acid * BASE["ka"]**3 / BASE["ks_f"]
coexist = equilibrium(1e-2, 1e-2, 0.0)
assert abs(coexist["HF"] / k_conv**(-1/3) - 1) < 1e-3

# Upper bound on free La3+ in HF without another acid or salt.
free_bound = ((BASE["ks_f"]**(1/3)+BASE["ks_oh"]**(1/3))/3)**0.75
scan = []
for loading in (la_load, 1e-2):
    for concentration in np.logspace(-6, 0, 37):
        scan.append(equilibrium(loading, float(concentration), 0.0))
max_free = max(s["free"] for s in scan)
max_dissolved = max(s["dissolved"] for s in scan)
assert 0.85*free_bound < max_free < 1.04*free_bound
assert max_dissolved < la_load

# A sufficiently stable soluble complex would reverse the HF result.
b4_needed = la_load / (BASE["ks_f"] * hf_state["F"])
strong_complex = equilibrium(la_load, hf_bath, 0.0,
                             dict(BASE, b4=10*b4_needed))
weak_complex = equilibrium(la_load, hf_bath, 0.0,
                           dict(BASE, b4=0.1*b4_needed))
assert not has_solid(strong_complex, la_load)
assert has_solid(weak_complex, la_load)

# Mixed-acid thresholds and return of hydroxide during neutralization.
f_threshold = (BASE["ks_f"] / la_load)**(1/3)
hf_limit_short = hcl_state["H"] * f_threshold / BASE["ka"]
hf_limit = onset(lambda c: equilibrium(la_load, c, hcl_bath),
                 la_load, 1e-5, 0.05)
assert abs(hf_limit_short/hf_limit - 1) < 0.05
hcl_needed_short = BASE["ka"] * hf_bath / f_threshold
hcl_needed = onset(lambda a: equilibrium(la_load, hf_bath, a),
                   la_load, 0.1, 15.0)
assert abs(hcl_needed_short/hcl_needed - 1) < 0.05
oh_onset = (BASE["ks_oh"] / la_load)**(1/3)
ph_onset = -log10(BASE["kw"] / oh_onset)
acid_onset = onset(lambda a: equilibrium(la_load, 0.0, a),
                   la_load, 2.7*la_load, 3.3*la_load)
ph_numeric = -log10(equilibrium(la_load, 0.0, acid_onset)["H"])
assert abs(ph_onset - ph_numeric) < 0.01

# Debye-Hueckel correction; lengths in bohr, energies in hartree.
bohr = const.physical_constants["Bohr radius"][0]
hartree = const.physical_constants["Hartree energy"][0]
permittivity, ion_size_angstrom = 78.0, 4.5     # rough inputs
bjerrum = 1 / (permittivity * const.k * temperature / hartree)
ion_size = ion_size_angstrom * 1e-10 / bohr

def gamma_single(ionic_strength):
    density = ionic_strength * 1000 * const.N_A * bohr**3
    kappa = sqrt(8*pi*bjerrum*density)
    end = ion_size + 40/kappa
    cloud_charge = quad(lambda r: r*exp(-kappa*r), ion_size, end)[0]
    cloud_potential = quad(lambda r: exp(-kappa*r), ion_size, end)[0]
    screening = cloud_potential / cloud_charge
    formula = kappa / (1 + kappa*ion_size)
    assert abs(screening/formula - 1) < 1e-6
    return exp(-bjerrum*formula/2)

def corrected_constants(gamma):
    return dict(BASE, ks_f=BASE["ks_f"]/gamma**12,
                ks_oh=BASE["ks_oh"]/gamma**12,
                ka=BASE["ka"]/gamma**2, kw=BASE["kw"]/gamma**2,
                b1=BASE["b1"]*gamma**6, b2=BASE["b2"]*gamma**10)

gamma_hf = gamma_single(hf_state["H"])
gamma_hcl = gamma_single(hcl_bath)
hf_corrected = equilibrium(la_load, hf_bath, 0.0,
                           corrected_constants(gamma_hf))
hcl_constants = corrected_constants(gamma_hcl)
hf_limit_corrected = onset(
    lambda c: equilibrium(la_load, c, hcl_bath, hcl_constants),
    la_load, 1e-5, 0.09)
assert hf_corrected["dissolved"] < 1e-3 * la_load
assert not has_solid(equilibrium(la_load, 0.0, hcl_bath,
                                 hcl_constants), la_load)

# Pessimistic constants: more soluble fluoride and stronger complexes.
pessimistic = dict(BASE, ks_f=100*BASE["ks_f"],
                   b1=30*BASE["b1"], b2=30*BASE["b2"])
hf_pessimistic = equilibrium(la_load, hf_bath, 0.0, pessimistic)
assert hf_pessimistic["dissolved"] < 0.05 * la_load

# Change of an equilibrium constant for a generous reaction enthalpy.
enthalpy_ev, warm_temperature = 0.5, 333.15
k_ev = const.k / const.e
warm_factor = exp(enthalpy_ev/k_ev*(1/temperature-1/warm_temperature))
warm_integral = quad(lambda t: enthalpy_ev/(k_ev*t*t),
                     temperature, warm_temperature)[0]
assert abs(log(warm_factor) - warm_integral) < 1e-9

# Diffusive removal: transient calculation checks the steady-flux law.
nodes, scaled_time = 41, 5.0
dx = 1/(nodes-1)
steps = int(round(scaled_time/(0.4*dx*dx)))
dt = scaled_time/steps
profile = np.zeros(nodes)
profile[0] = 1.0
released = 0.0
for _ in range(steps):
    released += dt*(profile[0]-profile[1])/dx
    profile[1:-1] += dt/dx**2*(profile[2:]-2*profile[1:-1]+profile[:-2])
assert abs(released/(scaled_time+1/3) - 1) < 0.01
diffusion, boundary_um = 1e-5, 50.0              # rough: cm2/s, micrometre
removal_seconds = la_area*boundary_um*1e-4 / (
    diffusion*hf_state["dissolved"]*1e-3)
assert removal_seconds > 1000*(boundary_um*1e-4)**2/diffusion
removal_years = removal_seconds / const.year
removal_volume = la_area / hf_state["dissolved"]
fluoride_nm = film_nm * volume_fluoride / volume_oxide

def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())

show("Temperature", temperature, "K", 5)
for name, label in (("ks_f", "Rough Ksp LaF3"),
                    ("ks_oh", "Rough Ksp La(OH)3"),
                    ("ka", "Rough Ka HF"), ("kw", "Kw water"),
                    ("k2", "Rough K2 for HF2-"),
                    ("b1", "Rough beta1 LaF(2+)"),
                    ("b2", "Rough beta2 LaF2(+)")):
    show(label, BASE[name], "(1 mol/L standard)")
show("Oxide film", film_nm, "nm")
show("Liquid depth", liquid_mm, "mm")
show("Rough oxide volume per La", volume_oxide, "angstrom^3")
show("Rough LaF3 volume per La", volume_fluoride, "angstrom^3")
show("HF bath", hf_bath, "mol/L")
show("HCl bath", hcl_bath, "mol/L")
show("La per area", la_area, "mol/cm2")
show("La if all dissolved", la_load, "mol/L")
show("K acid attack", k_acid, "(1 mol/L standard)")
show("K conversion by HF", k_conv, "(1 mol/L standard)")
show("Standard conversion energy", -kt_ev*log(k_conv), "eV per La")
show("HF at coexistence of solids", coexist["HF"], "mol/L")
show("HF bath pH", -log10(hf_state["H"]))
show("Free fluoride in HF", hf_state["F"], "mol/L")
show("Free La3+ in HF", hf_state["free"], "mol/L")
show("Total dissolved La in HF", hf_state["dissolved"], "mol/L")
show("Dissolved fraction in HF", hf_state["dissolved"]/la_load)
show("LaF3 supersaturation", supersaturation, "(ratio)")
show("Precipitation drive", kt_ev*log(supersaturation), "eV per La")
show("Dense LaF3 thickness", fluoride_nm, "nm")
show("HF volume to remove LaF3", removal_volume, "L/cm2")
show("HCl pH after dissolution", -log10(hcl_state["H"]))
show("Dissolved fraction in HCl", hcl_state["dissolved"]/la_load)
show("Dissolved fraction, HCl at HF pH", same_ph["dissolved"]/la_load)
show("Rough LaCl3 solubility", chloride_solubility, "mol/L")
show("Ideal LaCl3 product", chloride_product, "(1 mol/L standard)")
show("LaCl3 ion product in bath", chloride_ion_product)
show("Bound on free La3+ in HF", free_bound, "mol/L")
show("Largest total La in HF scan", max_dissolved, "mol/L")
show("beta4 needed to dissolve film", b4_needed)
show("HF tolerated in HCl", hf_limit, "mol/L")
show("HCl needed in HF, ideal", hcl_needed, "mol/L")
show("Hydroxide return pH", ph_onset)
show("Rough water permittivity", permittivity, "(relative)")
show("Rough ion size", ion_size_angstrom, "angstrom")
show("Bjerrum length", bjerrum*bohr*1e10, "angstrom")
show("Single-ion gamma in HF", gamma_hf)
show("Single-ion gamma in HCl", gamma_hcl)
show("Dissolved La in HF, corrected", hf_corrected["dissolved"], "mol/L")
show("HF tolerated, corrected", hf_limit_corrected, "mol/L")
show("Pessimistic dissolved fraction", hf_pessimistic["dissolved"]/la_load)
show("Warm bath", warm_temperature, "K", 5)
show("Chosen enthalpy bound", enthalpy_ev, "eV")
show("Warm-bath constant factor", warm_factor)
show("Rough diffusivity", diffusion, "cm2/s")
show("Rough boundary layer", boundary_um, "micrometre")
show("Diffusive LaF3 removal", removal_years, "years")
print("no test failed")
```

Running it gives:

```
Temperature: 298.15 K
Rough Ksp LaF3: 1e-18 (1 mol/L standard)
Rough Ksp La(OH)3: 1e-21 (1 mol/L standard)
Rough Ka HF: 0.0007 (1 mol/L standard)
Kw water: 1e-14 (1 mol/L standard)
Rough K2 for HF2-: 4 (1 mol/L standard)
Rough beta1 LaF(2+): 3e+03 (1 mol/L standard)
Rough beta2 LaF2(+): 1e+06 (1 mol/L standard)
Oxide film: 5 nm
Liquid depth: 1 mm
Rough oxide volume per La: 41 angstrom^3
Rough LaF3 volume per La: 55 angstrom^3
HF bath: 0.1 mol/L
HCl bath: 0.1 mol/L
La per area: 2.03e-08 mol/cm2
La if all dissolved: 0.000203 mol/L
K acid attack: 1e+21 (1 mol/L standard)
K conversion by HF: 3.43e+29 (1 mol/L standard)
Standard conversion energy: -1.75 eV per La
HF at coexistence of solids: 1.43e-10 mol/L
HF bath pH: 2.04
Free fluoride in HF: 0.00675 mol/L
Free La3+ in HF: 3.26e-12 mol/L
Total dissolved La in HF: 2.17e-10 mol/L
Dissolved fraction in HF: 1.07e-06
LaF3 supersaturation: 9.51e+05 (ratio)
Precipitation drive: 0.354 eV per La
Dense LaF3 thickness: 6.71 nm
HF volume to remove LaF3: 93.2 L/cm2
HCl pH after dissolution: 1
Dissolved fraction in HCl: 1
Dissolved fraction, HCl at HF pH: 1
Rough LaCl3 solubility: 3 mol/L
Ideal LaCl3 product: 2.19e+03 (1 mol/L standard)
LaCl3 ion product in bath: 2.03e-07
Bound on free La3+ in HF: 1.49e-05 mol/L
Largest total La in HF scan: 1.58e-05 mol/L
beta4 needed to dissolve film: 3e+16
HF tolerated in HCl: 0.00249 mol/L
HCl needed in HF, ideal: 4.04 mol/L
Hydroxide return pH: 8.23
Rough water permittivity: 78 (relative)
Rough ion size: 4.5 angstrom
Bjerrum length: 7.19 angstrom
Single-ion gamma in HF: 0.906
Single-ion gamma in HCl: 0.775
Dissolved La in HF, corrected: 2.71e-10 mol/L
HF tolerated, corrected: 0.00413 mol/L
Pessimistic dissolved fraction: 0.00317
Warm bath: 333.15 K
Chosen enthalpy bound: 0.5 eV
Warm-bath constant factor: 7.73
Rough diffusivity: 1e-05 cm2/s
Rough boundary layer: 50 micrometre
Diffusive LaF3 removal: 1.48 years
no test failed
```
